# Does the Thomas–Fermi ratio 3 : −7 : 1 hold for Ni-like W⁴⁶⁺?

## Question

I am working out the energy of Ni-like tungsten, $\mathrm{W}^{46+}$, with nuclear charge number $Z=74$ and $N=28$ electrons, in the Thomas–Fermi model. The model is nonrelativistic, has a fixed point nucleus, and contains no exchange or gradient terms. The ground-state density $n(\mathbf r)\ge 0$ minimises $E=T+V_{ne}+V_{ee}$ at fixed $\int n\,d^3r=N$, where

$$T=C_F\int n^{5/3}\,d^3r,\qquad C_F=\frac{3\hbar^2}{10m_e}(3\pi^2)^{2/3},$$

$$V_{ne}=-Z\kappa\int\frac{n}{r}\,d^3r,\qquad V_{ee}=\frac{\kappa}{2}\iint\frac{n(\mathbf r)\,n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.$$

The constants are $\kappa=e^2/4\pi\varepsilon_0=1.4400$ keV pm, $a_0=\hbar^2/m_e\kappa=52.918$ pm and $E_h=\kappa/a_0=27.211$ eV. The energy is zero when all electrons are at rest at infinity.

1. Where does the neutral-atom ratio $T:V_{ne}:V_{ee}=3:-7:1$ come from, and what replaces it for a positive ion?
2. What are the radius, the chemical potential and the three energy components of $\mathrm{W}^{46+}$ in this model? I would like the virial theorem checked on the numbers, to a relative tolerance of 0.0001.
3. How far off would I be if I used the neutral ratio for this ion?

## Answer

The virial theorem $E=-T$ carries over to the ion, but the ratio $3:-7:1$ does not. That ratio needs a vanishing chemical potential, and a positive ion has $\mu<0$.

I take $0<N\le Z$. In this range the Lieb–Simon theorem guarantees a unique minimising density, which is therefore spherical. All numbers below belong to the model as you defined it.

### Scaling gives the virial theorem

Let $n$ be the minimiser and consider the family

$$n_\gamma(\mathbf r)=\gamma^3\,n(\gamma\mathbf r),\qquad \gamma>0.$$

Every member contains $N$ electrons. Substituting $\mathbf r\to\mathbf r/\gamma$ in the integrals, the kinetic term acquires a factor $\gamma^5\gamma^{-3}=\gamma^2$, and each Coulomb term acquires a factor $\gamma$:

$$E(\gamma)=\gamma^2\,T+\gamma\,(V_{ne}+V_{ee}).$$

This function has its minimum at $\gamma=1$, so its derivative vanishes there:

$$2T+V_{ne}+V_{ee}=0,\qquad\text{hence}\qquad E=-T. \tag{1}$$

The chemical potential does not appear, because the variation conserves the electron number.

### The Euler equation gives a second relation

Define the potential energy of an electron in the field of the nucleus and the cloud,

$$U(r)=-\frac{Z\kappa}{r}+\kappa\int\frac{n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'.$$

Varying $E-\mu\int n\,d^3r$, with $\mu$ the Lagrange multiplier, gives

$$\tfrac53\,C_F\,n^{2/3}+U=\mu \tag{2}$$

wherever $n>0$. The density is zero wherever $U\ge\mu$.

Multiply (2) by $n$ and integrate. The electronic part of $U$ yields $2V_{ee}$, since it lacks the factor $1/2$ that stands in $V_{ee}$. Thus

$$\tfrac53\,T+V_{ne}+2V_{ee}=\mu N. \tag{3}$$

Insert $V_{ee}=-2T-V_{ne}$ from (1) into (3). This leaves $-\tfrac73T-V_{ne}=\mu N$, and therefore

$$E=-T=\tfrac37\,(V_{ne}+\mu N),\qquad V_{ee}=\tfrac17\,(6\mu N-V_{ne}). \tag{4}$$

A single dimensionless number then fixes the ratios:

$$\boxed{\,T:V_{ne}:V_{ee}=3(1+\eta):-7:(1-6\eta),\qquad \eta=\frac{\mu N}{V_{ne}}\,} \tag{5}$$

The factor $3/7$ can also be obtained from the dependence on $Z$ and $N$, treated as continuous variables. Replace $Z$ by $zZ$ and $n(\mathbf r)$ by $z^2n(z^{1/3}\mathbf r)$. The electron number becomes $zN$ and each energy term is multiplied by $z^{7/3}$, so the minimum obeys $E(zZ,zN)=z^{7/3}E(Z,N)$. Differentiating at $z=1$ gives

$$\tfrac73E=Z\frac{\partial E}{\partial Z}+N\frac{\partial E}{\partial N}=V_{ne}+\mu N,$$

where the last step uses the Hellmann–Feynman theorem and $\mu=\partial E/\partial N$. This reproduces (4).

### The chemical potential

Let $Q(r)$ be the number of electrons inside radius $r$. Gauss's law gives

$$\frac{dU}{dr}=\frac{\kappa\,[Z-Q(r)]}{r^2}\ge0,\qquad U(\infty)=0.$$

Since $Q\le N$, it follows that $U\le-(Z-N)\kappa/r$.

**Positive ion.** If $\mu$ were zero or positive, (2) would make $n$ fall no faster than $r^{-3/2}$, which cannot be normalised. So $\mu<0$, and the density ends at the radius $r_0$ where $U$ reaches $\mu$. All electrons lie inside that radius, which gives

$$\mu=-\frac{(Z-N)\,\kappa}{r_0}. \tag{6}$$

**Neutral atom.** A positive $\mu$ would leave a finite density at infinity. A negative $\mu$ would produce an edge, at which (6) with $N=Z$ gives $\mu=0$, a contradiction. Hence $\mu=0$ and $\eta=0$, so that

$$T:V_{ne}:V_{ee}=3:-7:1,\qquad E=\tfrac37V_{ne}.$$

For a positive ion both $\mu N$ and $V_{ne}$ are negative, so $\eta>0$. Because $V_{ee}>0$, equation (5) also requires $\eta<1/6$. The value within this interval has to come from the density.

### Reduction to a dimensionless problem

Inside the ion write

$$s=\frac{r}{r_0},\qquad \mu-U=\frac{Z\kappa}{r}\,\chi(s).$$

Solving (2) for the density gives

$$n=\frac{1}{3\pi^2}\left(\frac{2Z\chi}{a_0\,r}\right)^{3/2}.$$

For $r>0$, Poisson's equation reads $\nabla^2(\mu-U)=4\pi\kappa n$. With primes denoting $d/ds$, it becomes

$$\chi''=\lambda\,\frac{\chi^{3/2}}{\sqrt s},\qquad \chi(0)=1,\qquad \chi(1)=0, \tag{7}$$

where

$$\lambda=\left(\frac{r_0}{\ell}\right)^{3/2},\qquad \ell=\frac12\left(\frac{3\pi}{4}\right)^{2/3}\frac{a_0}{Z^{1/3}}.$$

The first boundary condition reproduces the nuclear Coulomb potential at the origin, and the second defines the edge.

The number of electrons in a thin shell is

$$dQ=4\pi r^2n\,dr=Z\lambda\,\sqrt s\,\chi^{3/2}\,ds.$$

The normalisation and the nuclear attraction therefore involve the two integrals

$$J=\int_0^1 s^{1/2}\chi^{3/2}\,ds,\qquad I=\int_0^1 s^{-1/2}\chi^{3/2}\,ds.$$

With the filling fraction $\nu=N/Z=0.37838$ and the energy scale $\epsilon=Z^2\kappa/r_0$, we have

$$\lambda=\frac{\nu}{J},\qquad V_{ne}=-\epsilon\,\lambda I,\qquad \mu N=-\epsilon\,\nu(1-\nu). \tag{8}$$

Dividing the last expression by the second gives

$$\eta=(1-\nu)\,\frac{J}{I}. \tag{9}$$

Equation (7) with $\lambda=\nu/J$ contains no parameter other than $\nu$. Ions with the same $N/Z$ thus have the same energy ratios.

### Solving for the density

Put $t=\sqrt s$ and use a six-term Galerkin expansion,

$$\chi=1-s+\sum_{k=1}^{6}c_k\,p_k(t),\qquad p_k(t)=\frac{2}{k!}\,\frac{d^{k-1}}{dt^{k-1}}\left[t^{k+1}(t-1)^k\right].$$

Each $p_k$ vanishes at both ends, so the boundary conditions are built in. The derivatives $p_k'=dp_k/ds$ are Jacobi polynomials in $2t-1$ and satisfy

$$\int_0^1p_j'\,p_k'\,ds=\frac{\delta_{jk}}{k+1}.$$

Multiply (7) by $p_k$ and integrate over $s$. Integration by parts turns the left side into $-c_k/(k+1)$, and $ds/\sqrt s=2\,dt$ on the right side. Hence

$$c_k=-2(k+1)\,\lambda\int_0^1p_k(t)\,\chi^{3/2}\,dt. \tag{10}$$

Start from $\chi=1-s$. In each update, compute $J$ from the current $\chi$, set $\lambda=\nu/J$, and obtain new coefficients from (10). The successive functions give:

| Updates | $J$ | $I$ | $\lambda$ |
|---|---|---|---|
| 0 | 0.19635 | 1.1781 | 1.9271 |
| 1 | 0.12500 | 0.94428 | 3.0271 |
| 2 | 0.12136 | 0.92273 | 3.1178 |
| 3 | 0.12157 | 0.92352 | 3.1124 |
| 4 | 0.12157 | 0.92354 | 3.1125 |
| 5 | 0.12157 | 0.92354 | 3.1125 |
| 6 | 0.12157 | 0.92354 | 3.1125 |

The last two rows agree within your tolerance, and I use the last one.

### Numbers for W⁴⁶⁺

The length scale is $\ell=11.159$ pm, so the radius is

$$r_0=\ell\,\lambda^{2/3}=11.159\ \text{pm}\times2.1318=23.789\ \text{pm}.$$

Equation (6) gives the chemical potential,

$$\mu=-\frac{46\times1.4400\ \text{keV pm}}{23.789\ \text{pm}}=−2.784\ \text{keV},$$

and so $\mu N=-77.96$ keV.

The energy scale is $\epsilon=Z^2\kappa/r_0=331.46$ keV. From (8),

$$V_{ne}=-331.46\ \text{keV}\times3.1125\times0.92354=-952.81\ \text{keV}.$$

The remaining energies follow from (4) without further integration:

$$E=-T=-\tfrac37\,(952.81+77.96)\ \text{keV}=-441.76\ \text{keV},$$

$$V_{ee}=\tfrac17\,(952.81-6\times77.96)\ \text{keV}=69.29\ \text{keV}.$$

Equation (9) gives $\eta=0.08182$, and the ratio for this ion is

$$\boxed{\,T:V_{ne}:V_{ee}=3.245:-7:0.509\,}$$

### Checking the virial theorem

Values obtained from (4) satisfy (1) by construction. A test therefore needs $T$ and $V_{ee}$ computed from the density, without the scaling argument.

For the kinetic energy, (2) gives $C_Fn^{5/3}=\tfrac35\,n\,(\mu-U)$, so

$$T=\tfrac35\,\epsilon\,\lambda\int_0^1s^{-1/2}\chi^{5/2}\,ds=441.76\ \text{keV}.$$

For the repulsion, assemble the cloud shell by shell and integrate by parts:

$$V_{ee}=\kappa\int\frac{Q\,dQ}{r}=\frac\kappa2\int_0^\infty\frac{Q^2}{r^2}\,dr.$$

By (7), $dQ=Zs\chi''\,ds$, which integrates to $Q=Z(1-\chi+s\chi')$ inside the ion. Outside, $Q=N$. Adding the two regions,

$$V_{ee}=\frac\epsilon2\left[\int_0^1\frac{(1-\chi+s\chi')^2}{s^2}\,ds+\nu^2\right]=69.29\ \text{keV}.$$

These direct values give

$$-\frac{V_{ne}+V_{ee}}{T}=2.0000,$$

which equals the virial value 2 within your tolerance. Each of them also agrees with the result from (4) within that tolerance.

A further check comes from deleting $V_{ee}$ from the functional. Then $U=-Z\kappa/r$, $\mu=-Z\kappa/r_0$ and $\chi=1-s$, so that $J=\pi/16$ and $I=3\pi/8$. The screening factor $1-\nu$ drops out of (9), leaving $\eta=J/I=1/6$. This is the value at which (5) gives $V_{ee}=0$, as it must.

In that unscreened problem the normalisation gives $r_0=(12N)^{2/3}a_0/2Z$, and (4) gives

$$E_{\text{bare}}=-\left(\tfrac32N\right)^{1/3}Z^2E_h=-517.96\ \text{keV}.$$

Since $V_{ee}$ is positive for every admissible density, $E_{\text{bare}}$ is a lower bound on $E$. The result $E=-441.76$ keV lies above it.

### The error made by using the neutral ratio

Suppose you take the ion's correct $V_{ne}$ and infer the other energies from $3:-7:1$.

| Quantity | Ion, from (4) | From the neutral ratio |
|---|---|---|
| $V_{ne}$ (keV) | -952.8 | -952.8 |
| $T$ (keV) | 441.8 | 408.3 |
| $V_{ee}$ (keV) | 69.3 | 136.1 |
| $E$ (keV) | -441.8 | -408.3 |

The kinetic energy and the binding energy $|E|$ come out too small by the fraction $\eta/(1+\eta)$, which is 7.56 %. The electron repulsion comes out too large by the factor $1/(1-6\eta)=1.96$.

A virial check would not reveal this error, because the neutral ratio satisfies (1) as well: $2\times3-7+1=0$. The relation it violates is (3), whose left side it sets to zero, whereas for $\mathrm{W}^{46+}$ the right side is $\mu N=-78.0$ keV.